# Adsorption pseudocapacitance: from Langmuir to Temkin behaviour

An electrode that takes up a discharged species on its surface stores charge in proportion to the coverage. Since the equilibrium coverage depends on potential, the surface has a differential capacitance, called the adsorption pseudocapacitance. This tutorial derives it for hydrogen on a metal electrode and evaluates it for a model of the Pt(111) surface.

## Premises and conventions

1. The surface has a fixed, large number of equivalent sites. Each holds at most one adatom, and $\theta$ is the occupied fraction, $0<\theta<1$.
2. Occupied sites are distributed at random. Each site has $z$ neighbours, and a pair of occupied neighbours contributes a molar energy $w$, positive for repulsion.
3. Adsorption transfers one whole electron and leaves a neutral adatom:
$$\mathrm{H^+(solution)+e^-(metal)\rightleftharpoons H(adsorbed)}.$$
4. This reaction stays at equilibrium while the potential changes. Temperature $T$ and concentration $c$ are constant, and the solution is ideal.
5. The electrode potential is $E=\phi_M-\phi_S+a$, where $\phi_M$ and $\phi_S$ are the inner potentials of metal and solution, and the constant $a$ belongs to the reference electrode.
6. $C$ is the capacitance per area due to the adsorption reaction. Charge held in the double layer without discharge is not counted in it.

The monolayer charge $q_1>0$ is the charge per area that corresponds to one electron on every site. $F$ is the Faraday constant and $R$ the gas constant.

## Step 1: chemical potential of the adatoms

Placing $N$ adatoms on $M$ sites can be done in $M!/[N!(M-N)!]$ ways. With Stirling's formula $\ln n!\approx n\ln n-n$ for large $n$ and $\theta=N/M$, the entropy per mole of sites is
$$S=-R\,[\theta\ln\theta+(1-\theta)\ln(1-\theta)].$$

A site and a given neighbour are both occupied with probability $\theta^2$. There are $z/2$ neighbour pairs per site, so the interaction energy per mole of sites is $zw\theta^2/2$. Define the dimensionless interaction parameter
$$g=\frac{zw}{RT}.$$
If $\mu_H^\circ$ collects the coverage-independent terms of an adatom, the free energy per mole of sites is
$$G=\mu_H^\circ\theta+RT\left[\theta\ln\theta+(1-\theta)\ln(1-\theta)+\tfrac12 g\theta^2\right].$$

The number of sites is fixed, so the chemical potential of the adatoms is the derivative with respect to $\theta$:
$$\mu_H=\frac{dG}{d\theta}=\mu_H^\circ+RT\ln\frac{\theta}{1-\theta}+gRT\theta .$$
The last term shows the meaning of $g$: from an empty to a full surface, interactions raise the chemical potential by $gRT$.

## Step 2: the isotherm

At equilibrium the electrochemical potentials on the two sides of the reaction are equal. The proton carries charge $+F$ per mole in the solution, the electron carries $-F$ per mole in the metal, and the adatom is neutral:
$$\mu_{H^+}^\circ+RT\ln\frac{c}{c^\circ}+F\phi_S+\mu_e-F\phi_M=\mu_H .$$
Here $c^\circ$ is the standard concentration and $\mu_e$ the chemical potential of electrons in the metal. Insert $\mu_H$, replace $\phi_M-\phi_S$ by $E-a$, divide by $RT$ and take the exponential:
$$\boxed{\frac{\theta}{1-\theta}\,e^{g\theta}=Kc\,e^{-FE/RT}}$$
with
$$K=\frac{1}{c^\circ}\exp\frac{\mu_{H^+}^\circ+\mu_e-\mu_H^\circ+Fa}{RT}.$$

This is the Frumkin isotherm. Setting $g=0$ gives the Langmuir isotherm. In this text, Temkin behaviour means the limit of large positive $g$.

For an anion that adsorbs by giving up an electron, $\mathrm{A^-\rightleftharpoons A(adsorbed)+e^-}$, the same balance gives the exponent $+FE/RT$.

## Step 3: the capacitance

Take the logarithm of the isotherm and differentiate with respect to $E$:
$$\left[\frac1\theta+\frac1{1-\theta}+g\right]\frac{d\theta}{dE}=-\frac{F}{RT}.$$
The first two terms in the bracket add up to $1/[\theta(1-\theta)]$. Therefore
$$\frac{d\theta}{dE}=-\frac{F}{RT}\,\frac{\theta(1-\theta)}{1+g\theta(1-\theta)} .$$

Every adsorbed proton draws one electron from the external circuit into the metal. Counted from the bare surface, the charge supplied by the circuit is thus $q=-q_1\theta$. The two minus signs cancel in $C=dq/dE$:
$$\boxed{C=\frac{q_1F}{RT}\,\frac{\theta(1-\theta)}{1+g\theta(1-\theta)}}$$

For the anion, $q=+q_1\theta$ and $d\theta/dE$ is positive, so the same $C$ results.

The product $u=\theta(1-\theta)$ lies between 0 and $1/4$. The denominator $1+gu$ is therefore positive at every coverage if $g>-4$. Under this condition the logarithm of the left side of the isotherm rises steadily from $-\infty$ to $+\infty$ with $\theta$, so each potential has one coverage. The condition $g>-4$ is assumed from here on.

In a potential sweep at rate $v=dE/dt$, the adsorption reaction contributes the current density $j=dq/dt=Cv$. Within the premises, a plot of $j$ against $E$ has the shape of $C(E)$.

## Step 4: height and position of the peak

As a function of $u$, the capacitance has the slope
$$\frac{dC}{du}=\frac{q_1F}{RT}\,\frac{1}{(1+gu)^2}>0 .$$
It is therefore largest where $u$ is largest, at $\theta=1/2$ and $u=1/4$:
$$\boxed{C_{\max}=\frac{q_1F}{(4+g)RT}}$$

Putting $\theta=1/2$ into the isotherm gives the peak potential
$$E_p=\frac{RT}{F}\left[\ln(Kc)-\frac g2\right].$$
With the scaled potential $y=F(E-E_p)/RT$, the isotherm becomes
$$\ln\frac{\theta}{1-\theta}+g\left(\theta-\tfrac12\right)=-y .$$
Exchanging $\theta$ and $1-\theta$ reverses the sign of $y$ and leaves $C$ unchanged. The peak is therefore symmetric about $E_p$.

## Step 5: width at half height

Set $C=C_{\max}/2$:
$$\frac{u}{1+gu}=\frac{1}{2(4+g)} .$$
Cross-multiplication gives $(8+2g)u=1+gu$, hence $u=1/(8+g)$. The quadratic equation $\theta(1-\theta)=1/(8+g)$ has the solutions
$$\theta_\pm=\frac{1\pm s}{2},\qquad s=\sqrt{\frac{4+g}{8+g}} .$$

At $\theta_+$ the scaled isotherm gives $-y=\ln[(1+s)/(1-s)]+gs/2$. By symmetry, $\theta_-$ lies at the opposite value of $y$. The full width at half height is therefore
$$\boxed{W=\frac{RT}{F}\left[2\ln\frac{1+s}{1-s}+gs\right]}$$

### Langmuir case

For $g=0$ the isotherm can be solved for the coverage, $\theta=1/(1+e^{y})$, and the capacitance becomes
$$C=\frac{q_1F}{4RT}\,\frac{1}{\cosh^2(y/2)} .$$
Here $s=1/\sqrt2$ and $(1+s)/(1-s)=(1+\sqrt2)^2$, so that
$$W=4\ln(1+\sqrt2)\,\frac{RT}{F}.$$
The numerical factor is 3.53. At 298.15 K the width is 90.6 mV.

## Step 6: the Temkin plateau

For $g>0$, define $C_T=q_1F/(gRT)$ and write the capacitance as
$$C=C_T\,\frac{gu}{1+gu}=C_T\left[1-\frac{1}{1+gu}\right].$$
At any fixed coverage between 0 and 1, $gu$ grows without bound as $g$ increases. The ratio $C/C_T$ then tends to 1, and the capacitance no longer depends on coverage:
$$\boxed{C\to C_T=\frac{q_1F}{gRT}\qquad (g\theta(1-\theta)\gg1)}$$

The length of the plateau follows from $W$. Since $1-s^2=4/(8+g)$,
$$\frac{FW}{gRT}=s+\frac2g\ln\frac{(1+s)^2(8+g)}{4}.$$
For large $g$, $s$ tends to 1, and the logarithm grows more slowly than $g$. The right side therefore tends to 1, and the width approaches $gRT/F$ in the sense that their ratio tends to 1.

The coverage follows in the same way. Dividing the scaled isotherm by $g$ at fixed $\theta$ removes the logarithm in the limit and leaves
$$\theta=\frac12-\frac yg .$$
The coverage falls linearly from 1 to 0 while $E$ rises by $gRT/F$. The charge balance closes: plateau height times range is $C_T\,gRT/F=q_1$, the charge of one monolayer.

## Numerical illustration: hydrogen on a model Pt(111) electrode

The model has an assumed monolayer charge $q_1=$ 2.4 C/m² and an assumed interaction parameter $g=$ 12. The temperature is 298.15 K, so $RT/F=$ 25.7 mV.

The monolayer charge corresponds to $q_1/e=$ 1.50 × 10¹⁵ sites per cm², where $e$ is the elementary charge. Between the empty and the full surface, interactions raise the chemical potential, expressed per adatom, by $gk_BT=$ 0.308 eV, where $k_B$ is the Boltzmann constant.

The table compares the full Frumkin result with the two limiting formulas for the same $q_1$.

| Formula | Maximum or plateau of $C$ (F/m²) | Width or range (mV) |
|---|---|---|
| Langmuir, $g=0$ | 23.4 | 90.6 |
| Frumkin, assumed $g$ | 5.84 | 424 |
| Temkin limit, assumed $g$ | 7.78 | 308 |

The first two widths are taken at half height; the third is the range $gRT/F$.

Repulsion lowers and broadens the Langmuir peak. At this $g$, however, the plateau limit has not been reached. The ratio of the Frumkin maximum to the Temkin plateau is
$$\frac{C_{\max}}{C_T}=\frac{g}{4+g},$$
which here equals 0.750. The half-height width is larger than $gRT/F$.

The charge within the nominal Temkin range can also be found. At its lower end, $y=-g/2$, the scaled isotherm reads $\ln[\theta/(1-\theta)]=g(1-\theta)$. Its solution is $\theta=$ 0.853, and by symmetry the coverage at the upper end is 0.147. The range therefore contains 70.7 percent of the monolayer charge, and the rest passes in the two tails.

At a sweep rate of 20 mV/s, the peak current density of the adsorption reaction is $C_{\max}v=$ 0.117 A/m².

The peak formula can be inverted to extract the interaction parameter from a capacitance maximum when $q_1$ is known:
$$g=\frac{q_1F}{C_{\max}RT}-4 .$$
Equating the maximum to the Temkin plateau instead omits the term $-4$. In this model that would return 16.0 in place of the assumed 12.